\section*{Exchanging current and voltage pairs in a misaligned Hall measurement}

\section{The offset and its sign}

\textbf{Q.} The two voltage probes of my Hall bar are not directly opposite each other, and I read a voltage even without a magnetic field. What am I measuring when the field is on?

\textbf{A.} Let the bar have width $W$ and lie along $x$. Its end contacts are S on the left and D on the right. Probe P is on the lower edge, and probe Q is on the upper edge, displaced by $d$ towards D. The field $B$ points along $+z$. In your connection a current $I$ enters at S and leaves at D, and I define
\begin{equation}
R_1=\frac{\phi_P-\phi_Q}{I}.
\end{equation}

Take carriers of charge $q$, mass $m$, sheet density $n$ and scattering time $\tau$. In steady drift the friction balances the electric and magnetic forces:
\begin{equation}
\frac{m\mathbf v}{\tau}=q(\mathbf E+\mathbf v\times\mathbf B),\qquad
\mathbf v\times\mathbf B=(v_yB,\,-v_xB).
\end{equation}
Solve for $\mathbf E$ and insert $\mathbf v=\mathbf J/(nq)$:
\begin{align}
E_x&=\rho_0J_x-hJ_y, & E_y&=\rho_0J_y+hJ_x,\\
\rho_0&=\frac{m}{nq^2\tau}, & h&=\frac{B}{nq}.
\end{align}
Both $\rho_0$ and $h$ are in ohms, because $J$ is a current per unit width. For electrons $q=-e$, so $h$ is negative when $B$ is positive.

Far from the ends, with probes too small to disturb the flow, $J_x=I/W$ and $J_y=0$. Since $\mathbf E=-\nabla\phi$, the potential difference is the integral of $\mathbf E$ from P to Q, a path with components $d$ and $W$:
\begin{equation}
\phi_P-\phi_Q=E_xd+E_yW=\rho_0\frac{I}{W}d+h\frac{I}{W}W,
\qquad R_1=\frac{\rho_0d}{W}+h .
\label{eq:r1}
\end{equation}
The first term is the longitudinal offset. It is even in $B$, and $h$ is odd. Reversing the field therefore gives $R_1(-B)=\rho_0d/W-h$, and half the difference of the two readings is $h$.

\section{The exchanged connection}

\textbf{Q.} Suppose I leave the magnet alone, send the current from P to Q, and measure between S and D. Why should that help?

\textbf{A.} Define
\begin{equation}
R_2=\frac{\phi_S-\phi_D}{I},\qquad I\text{ enters at P and leaves at Q}.
\end{equation}
The flow is now complicated near the probes, but two of its integrals are simple. Each end is at one potential, so $\phi_S-\phi_D=\int E_x\,dx$ along every horizontal line. Averaging over the width gives
\begin{equation}
\phi_S-\phi_D=\frac1W\iint E_x\,dx\,dy
=\frac{\rho_0}{W}\iint J_x\,dx\,dy-\frac hW\iint J_y\,dx\,dy .
\label{eq:average}
\end{equation}

For the first integral, consider the net current through a vertical cross-section. It is $I$ between the positions of P and Q and zero elsewhere, because no net current enters S or D. Integrating over $x$ gives $Id$. For the second, consider a horizontal line. All the current must cross it from the lower to the upper edge, provided the ends are too far away to carry any of it. Integrating this $I$ over the width gives $IW$. Hence
\begin{equation}
R_2=\frac{\rho_0d}{W}-h .
\label{eq:r2}
\end{equation}
At the same field, therefore,
\begin{equation}
\frac{R_1-R_2}{2}=h,\qquad \frac{R_1+R_2}{2}=\frac{\rho_0d}{W}.
\label{eq:extract}
\end{equation}

The physical difference is one of direction. Ohmic resistance gives a field parallel to the current, and the displacement $d$ couples the two contact pairs equally in both connections. The Hall field is turned by a quarter turn: for positive $h$, current along $+x$ gives a field along $+y$, but current along $+y$ gives a field along $-x$. Exchanging the pairs keeps the ohmic coupling and changes the sign of the Hall coupling.

For $d=0$ the readings are $h$ and $-h$. For $B=0$ both equal the offset, which gives you a check of the wiring before the field is applied.

\textbf{Q.} Does the order of the leads matter?

\textbf{A.} Yes. Interchanging the two leads of one pair reverses the sign of that reading. If you do this in the second connection, the half difference becomes the offset and the half sum becomes $h$. If the offset is not zero, the zero-field readings reveal this: with the order used here they are equal, not opposite.

\section{Irregular samples}

\textbf{Q.} My flake is not a perfect strip. Its density varies and its contacts have finite size. Does the argument survive?

\textbf{A.} The equality of exchange and field reversal survives, even though the strip formulas may not. Write $\mathbf J=-\sigma(\mathbf r,B)\nabla\phi$, with $\nabla\cdot\mathbf J=0$, insulating free edges and equipotential contacts. The resistivity matrix above obeys $\rho(B)^T=\rho(-B)$, since transposition exchanges $h$ and $-h$. Its inverse therefore obeys
\begin{equation}
\sigma(\mathbf r,B)^T=\sigma(\mathbf r,-B)
\label{eq:onsager}
\end{equation}
at each point, even if $n$ and $\tau$ vary.

Let solution 1 belong to $+B$ and solution 2 to $-B$. Because both currents have zero divergence,
\begin{align}
\nabla\cdot(\phi_2\mathbf J_1-\phi_1\mathbf J_2)
&=\nabla\phi_2\cdot\mathbf J_1-\nabla\phi_1\cdot\mathbf J_2\nonumber\\
&=-\nabla\phi_2\cdot\sigma(B)\nabla\phi_1
+\nabla\phi_1\cdot\sigma(-B)\nabla\phi_2=0 .
\end{align}
The last two terms cancel because $\mathbf a\cdot\sigma(-B)\mathbf b=\mathbf a\cdot\sigma(B)^T\mathbf b=\mathbf b\cdot\sigma(B)\mathbf a$. Now integrate over the sample. Free edges contribute nothing, and the outward flux at contact $k$ is minus the injected current $I_k$. Thus
\begin{equation}
\sum_k\phi_{2,k}I_{1,k}=\sum_k\phi_{1,k}I_{2,k}.
\label{eq:reciprocity}
\end{equation}
Use the normal connection for solution 1 and the exchanged connection for solution 2. The left side is $I(\phi_{2,S}-\phi_{2,D})$ and the right side is $I(\phi_{1,P}-\phi_{1,Q})$, so $R_2(-B)=R_1(B)$. Since $B$ may have either sign,
\begin{equation}
R_2(B)=R_1(-B).
\label{eq:main}
\end{equation}

I solved the sheet equation numerically for a bar with a varying density, a fixed mobility such that $h/\rho_0=0.5$ everywhere, and probes $1.0\,\mu$m wide. The two sides of Eq.~\eqref{eq:main} differed by 0.000\,\% of the odd part, to the digits printed. The sides used cells cut along opposite diagonals, but for this form of resistivity both cuts lead to the same discrete equations. The agreement thus confirms reciprocity of the discretised conductor and does not measure the mesh error.

\textbf{Q.} You took the transpose rule from a friction model. Is there a deeper reason for it?

\textbf{A.} It is time reversal. Consider a phase-coherent conductor without magnetic order or spin-dependent forces. Complex conjugation of its Schr\"odinger equation changes the sign of the vector potential, so if $\psi$ is a solution at $B$, $\psi^*$ is a solution at $-B$ with incoming and outgoing waves exchanged.

Let $a$ and $b$ be the flux-normalised incoming and outgoing amplitudes, with $b=S(B)a$. The conjugate state has incoming amplitudes $b^*$ and outgoing amplitudes $a^*$, so $a^*=S(-B)b^*$. Also $b^*=S(B)^*a^*$. Therefore
\begin{equation}
S(-B)=[S(B)^*]^{-1}=S(B)^T,
\end{equation}
where the last step uses current conservation, $S^\dagger S=1$. The transmission from contact $j$ to contact $i$, summed over channels, then obeys $T_{ij}(B)=T_{ji}(-B)$.

In linear response the contact currents, per spin, are
\begin{equation}
I_i=\frac{e^2}{h_{\rm P}}\sum_{j\ne i}T_{ij}(V_i-V_j)=\sum_jG_{ij}V_j ,
\end{equation}
with $h_{\rm P}$ Planck's constant. The off-diagonal elements of $G$ are proportional to $-T_{ij}$. The diagonal ones contain $\sum_{j\ne i}T_{ij}$, which equals $\sum_{j\ne i}T_{ji}$ because $S$ is unitary. Hence $G(B)^T=G(-B)$, and
\begin{equation}
V_2^TI_1=V_2^TG(B)V_1=[G(-B)V_2]^TV_1=I_2^TV_1 .
\end{equation}
This is Eq.~\eqref{eq:reciprocity} again, now without a local conductivity. A micrometre bar at 300 K is not phase coherent. If dephasing is modelled by extra contacts that draw no net current, these drop out of both sums, and the result for the four real contacts is unchanged. The proof as written leaves out spin--orbit coupling, which is strong in MoS$_2$. In that case time reversal also flips the spins, and the transmissions summed over spin still obey $T_{ij}(B)=T_{ji}(-B)$.

A disordered lattice of $7\times5$ sites with four leads gives $R_1(B)=-0.170$, $R_2(B)=0.727$ and $R_1(-B)=0.727$, in units of $h_{\rm P}/e^2$ per spin. The two readings at fixed field differ strongly, yet the exchanged reading equals the field-reversed one. Their odd part, $-0.449$, belongs to this small conductor and is not a bulk Hall coefficient.

\section{Numbers for a channel}

\textbf{Q.} How large is the correction in a transistor channel?

\textbf{A.} Take an n-type monolayer MoS$_2$ bar at 300 K with $n=10^{13}$ cm$^{-2}$, mobility $\mu=50$ cm$^2$/Vs, length $20\,\mu$m, $W=5\,\mu$m, $d=0.2\,\mu$m and $B=1$ T. These are rough values. Since $\mu=e\tau/m$, $\rho_0=1/(ne\mu)$, and in SI units
\begin{align}
\rho_0&=\frac{1}{10^{17}(1.6022\times10^{-19})(5\times10^{-3})}
=12\,483\ \Omega,\\
\frac{\rho_0d}{W}&=12\,483\times0.04=499.3\ \Omega,\\
h&=-\frac{1}{10^{17}(1.602\times10^{-19})}=-62.4\ \Omega .
\end{align}
The ratio of Hall signal to offset is $\mu BW/d=0.005\times25=0.125$, so a displacement of 4\,\% of the width produces an offset eight times the signal.

With point probes (one mesh node each, called small below) and metal ends, the numerical solution gives $R_1(B)=437.10\ \Omega$ and $R_2(B)=561.55\ \Omega$. Then
\begin{equation}
\frac{437.10-561.55}{2}=-62.2\ \Omega,\qquad
\frac{437.10+561.55}{2}=499.3\ \Omega .
\end{equation}
Field reversal gives the same half difference. If you inserted $R_1$ alone into $n=B/(e|R|)$, you would find $1.43\times10^{12}$ cm$^{-2}$, seven times too low. After exchange the result is $1.00\times10^{13}$ cm$^{-2}$.

The Hall part is 0.30\,\% smaller than $|h|$. In the exchanged connection, some current enters a metal end low down and leaves it higher up. It bypasses the sheet, so the second integral in Eq.~\eqref{eq:average} is slightly less than $IW$. This figure is for vanishing probe width. Ideal metal probes on the edge add about 1.3\,\% per $0.1\,\mu$m of width in this bar, so probes $0.1\,\mu$m wide already give a loss of 1.6\,\%.

\textbf{Q.} Real probes are not points. What happens if mine are $1\,\mu$m wide?

\textbf{A.} Model each probe as a resistance-free metal lying directly on the channel edge. On a $0.1\,\mu$m mesh the readings become $431.85$ and $539.70\ \Omega$, and their half difference is $-53.9\ \Omega$. The loss relative to $|h|$ is 13.6\,\%, and the inferred density rises to $1.16\times10^{13}$ cm$^{-2}$. The field is singular at the probe corners, so these digits are not converged: the mesh-free limit, obtained by conformal mapping, is $433.05$ and $541.81\ \Omega$, a half difference of $-54.4\ \Omega$, a loss of 12.9\,\% and $1.15\times10^{13}$ cm$^{-2}$. Field reversal has the same error, by Eq.~\eqref{eq:main}.

Equation~\eqref{eq:average} shows the cause. With wide probes, $d$ in the first integral is replaced by the distance between the mean positions at which current enters P and leaves Q. The magnetic field redistributes current within each probe and so adds an odd part to this distance. Relative to small probes, the Hall signal falls by $62.2-53.9=8.3\ \Omega$ on this mesh, and by $7.8\ \Omega$ in the converged limit. If the end loss is taken as unchanged, the required shift is $(8.3/12\,483)\times5\,\mu\mathrm m\approx3$ nm. The shift is proportional to $\mu B$ at small Hall angle, and $\rho_0\mu B=|h|$, so for resistance-free probes the fractional loss is set by the geometry and not by $\rho_0$. At ten times the mobility the shift is about 31 nm and the converged loss is still 12.9\,\%.

\textbf{Q.} What else does the exchange remove?

\textbf{A.} It removes every part of the linear response $R_1$ that is even in $B$, including ordinary magnetoresistance. A sheet whose anisotropy axes are tilted from the bar gives another example. Its symmetric transverse resistivity $a$ adds $aJ_y$ to $E_x$ and $aJ_x$ to $E_y$. With $\rho_0$ read as $\rho_{xx}$, the diagonal element along the bar, the derivations of Eqs.~\eqref{eq:r1} and \eqref{eq:r2} then give
\begin{equation}
R_1=\frac{\rho_0d}{W}+a+h,\qquad R_2=\frac{\rho_0d}{W}+a-h .
\end{equation}
Unequal diagonal elements also change the end loss. For an assumed $a=1248\ \Omega$ and equal diagonal elements (axes at $45^\circ$), the numerical half difference remains $-62.2\ \Omega$. The half sum is $1744\ \Omega$, within 0.3\,\% of the strip value $1748\ \Omega$.

\section{Where the replacement fails}

\textbf{Q.} When would exchange and field reversal give different answers?

\textbf{A.} Magnetic order is the clearest case. Time reversal reverses the magnetisation $M$ as well as $B$, so Eq.~\eqref{eq:main} becomes $R_2(B,M)=R_1(-B,-M)$. Add an anomalous Hall resistance of $-18.7\ \Omega$ to the small-probe model. Exchange then gives $-80.9\ \Omega$, the sum of both Hall parts less the end loss. Reversing $B$ at fixed $M$ gives $-62.2\ \Omega$, because the anomalous part cancels. Neither result is wrong, but they answer different questions.

The sample must also stay unchanged between readings. If $\rho_0$ grows by a fraction $\varepsilon$ before the second reading while $n$ stays fixed,
\begin{equation}
\frac{R_1-R_2}{2}=h-\frac{\varepsilon}{2}\frac{\rho_0d}{W}.
\end{equation}
A 1\,\% drift shifts the result by $-2.5\ \Omega$, or 4\,\% of the Hall part. The same drift between two field-reversed readings does the same harm. Exchange reduces it if switching the leads takes less time than reversing the magnet and the drift grows with time.

\textbf{Q.} My channel is gated, so its density depends on its own potential. Is the linear theorem still useful?

\textbf{A.} At your current of $1\,\mu$A, yes. Measure $\phi$ from the grounded current contact. With gate capacitance $C$ per area, raising $\phi$ lowers the electron density:
\begin{equation}
n=n_0(1-k\phi),\qquad k=\frac{C}{en_0}.
\end{equation}
At fixed mobility $\sigma$ scales with $n$, so
\begin{equation}
\mathbf J=-\sigma_0(1-k\phi)\nabla\phi=-\sigma_0\nabla u,\qquad
u=\phi-\frac{k\phi^2}{2}.
\end{equation}
Thus $u$ obeys the linear problem. To first order in $k$, $\phi=u+ku^2/2$, and the voltage between contacts 1 and 2 is
\begin{equation}
\phi_1-\phi_2=(u_1-u_2)\left[1+\frac{k(u_1+u_2)}{2}\right].
\end{equation}
The relative error is $k$ times the mean potential of the voltage pair.

For 300 nm of SiO$_2$, $C=11.5$ nF/cm$^2$ and $k=0.00718$ V$^{-1}$. With wide probes the total drops are 49.5 mV in the normal connection and 19.8 mV in the exchanged one (20.3 mV in the converged limit, which leaves the estimate below unchanged). The voltage pair sits near half the drop in each case, so the error in the half difference is
\begin{equation}
\frac{0.00718}{2}\,(0.0247\times432-0.0099\times540)\approx0.02\ \Omega .
\end{equation}
It is proportional to $I$, so averaging over both current directions removes this leading term, provided the same contact stays grounded. If you reverse the current by swapping source and ground, the voltage pair still sits at a positive potential, the error keeps its sign, and averaging does not remove it. Current reversal also removes a constant thermovoltage, which pair exchange does not. Field reversal on the same voltage pair cancels a thermovoltage that does not depend on $B$, so in this respect exchange is the weaker method. A rough 1 $\mu$V in one reading would shift the half difference by $0.5\ \Omega$, or 0.8\,\% of the Hall part.

\textbf{Q.} How far should I trust the density for a real MoS$_2$ device?

\textbf{A.} A room-temperature mobility of some tens of cm$^2$/Vs is a reasonable rough value for this material. The density is high for such a thick oxide: without doping it needs a gate overdrive of $en_0/C\approx139$ V. At $\mu B=0.005$ and a cyclotron energy of 0.009 of the thermal energy, the field is weak and Landau quantisation can be neglected.

Two assumptions matter more. With wide probes the Hall signal was about 13\,\% below $|h|$ in this geometry. That figure is for ideal metal directly on the edge. A contact resistance weakens the shorting: $5$ k$\Omega\,\mu$m lowers the loss to about 5\,\% at this $\rho_0$ (about 1\,\% at ten times the mobility), and probes at the ends of etched arms $1\,\mu$m wide and $2\,\mu$m long leave only the 0.3\,\% end loss. The friction model also gives all electrons one scattering time. If that time instead grew in proportion to kinetic energy, the Hall resistance would be multiplied by 1.35 at this density and temperature, for a rough effective mass of half the free-electron mass and fourfold degeneracy (1.31 to 1.39 for masses from 0.35 to 0.7). The inferred density would then be too low by that factor. This multiplies the odd part itself, so neither exchange nor field reversal can remove it.

\section*{Calculated quantities}
\begin{verbatim}
DEVICE INPUTS (rough MoS2 values)
electron density = 1.00e+13 cm^-2
mobility = 50.0 cm2/Vs
field = 1.00 T; temperature = 300 K
length = 20.0 um; width = 5.0 um
probe displacement d = 0.20 um
current = 1.00 uA
SiO2 thickness = 300 nm
STRIP FORMULAS
sheet resistivity rho0 = 12483.0 ohm
offset rho0*d/W = 499.32 ohm
Hall resistance h = -62.42 ohm
R1 = 436.91 ohm; R2 = 561.74 ohm
FIELD SOLUTION, SMALL PROBES
R1(B) = 437.10 ohm
R2(B) = 561.55 ohm
R1(-B) = 561.55 ohm
half difference by exchange = -62.225 ohm
half difference by reversal = -62.225 ohm
half sum by exchange = 499.32 ohm
Hall loss from end contacts = 0.30 %
density from R1 alone = 1.428e+12 cm^-2
density after exchange = 1.003e+13 cm^-2
FIELD SOLUTION, WIDE PROBES
probe width = 1.0 um
R1(B) = 431.85 ohm; R2(B) = 539.70 ohm
R1(-B) = 539.70 ohm
half difference = -53.923 ohm
total Hall loss = 13.61 %
density after exchange = 1.157e+13 cm^-2
GENERALITY AND LIMITS
two-mesh mismatch / odd part = 0.000 %
tilted sheet: added even part = 1248.3 ohm
tilted sheet: half difference = -62.23 ohm
tilted sheet: half sum = 1743.84 ohm
magnetic sheet: anomalous part = -18.72 ohm
magnetic, exchange = -80.89 ohm
magnetic, B reversal = -62.23 ohm
lattice R1(B) = -0.17039 h_Planck/e^2 per spin
lattice R2(B) = 0.72721 h_Planck/e^2 per spin
lattice R1(-B) = 0.72721 h_Planck/e^2 per spin
NEGLECTED EFFECTS FOR THE DEVICE
resistivity drift = 1.0 %
drift error = -2.497 ohm
drift error / Hall part = 4.00 %
gate capacitance = 11.51 nF/cm2
gating coefficient k = 0.00718 1/V
end-to-end drop = 49.49 mV
probe-to-probe drop = 19.76 mV
gating error = 1.924e-02 ohm
after current reversal = 8.2e-06 ohm
Hall voltage = 62.42 uV
rough thermovoltage (100 uV/K, 10 mK) = 1.00 uV
Hall factor, time proportional to energy = 1.354
mobility times field = 0.0050
cyclotron energy / thermal energy = 0.0090
\end{verbatim}
